# Appendix: Fractal dimensions of the Talbot carpet of a Ronchi grating

**Conventions.** Write $e(s)=\exp(2\pi i s)$. For a function $f$ of period 1 and a lag $h>0$, let

$$V_p[f](h)=\int_0^1|f(s+h)-f(s)|^p\,ds .$$

The dimension of the graph of a real $f$ is here the variation dimension

$$D=2-\lim_{h\to0}\frac{\ln V_1[f](h)}{\ln h},\qquad h=2^{-j},\quad j=1,2,\dots$$

It counts squares of side $h$: there are $1/h$ columns, and an increment $|f(s+h)-f(s)|$ spans $|f(s+h)-f(s)|/h$ squares, so the count is $V_1h^{-2}$, which scales as $h^{-D}$. A nonconstant smooth function and a nonconstant piecewise constant function with finitely many jumps both have $V_1$ proportional to $h$ at small lag, hence $D=1$. The letters $c$ and $C$ denote positive constants independent of $h$, which may change from line to line. The notation $A\asymp B$ means $cB\le A\le CB$.

## Problem 1. From a power spectrum to a dimension

Let $f=\sum_m f_m e(ms)$ be real, with octave power
$$P(M)=\sum_{M\le|m|<2M}|f_m|^2\asymp M^{1-\beta},\qquad 1<\beta<3,$$
for all large $M=2^k$. This is the meaning given here to "a power spectrum $m^{-\beta}$". Show that $V_2\asymp h^{\beta-1}$. Then show that $D=(5-\beta)/2$ if, for every $\varepsilon>0$, also $V_4\le C_\varepsilon h^{2(\beta-1)-\varepsilon}$.

**Solution.** Parseval's theorem gives
$$V_2(h)=\sum_m4|f_m|^2\sin^2(\pi mh).$$
In the octave $M=1/(4h)$ the sine squared is at least $1/2$, so $V_2\ge2P(1/(4h))\ge ch^{\beta-1}$. For the upper bound, an octave contributes at most $4P(M)\min(1,4\pi^2M^2h^2)$. Below $M=1/h$ these terms grow as $h^2M^{3-\beta}$, and above it they fall as $M^{1-\beta}$. Both geometric sums are bounded by $Ch^{\beta-1}$. The finitely many low octaves add a term of order $h^2$, which is smaller because $\beta<3$.

The Cauchy–Schwarz inequality gives $V_1\le V_2^{1/2}\le Ch^{(\beta-1)/2}$. For the opposite bound, split $|u|^2=|u|^{2/3}|u|^{4/3}$ and apply Hölder's inequality to the increment $u$:

$$V_2\le V_1^{2/3}V_4^{1/3},\qquad\text{so}\qquad V_1\ge V_2^{3/2}V_4^{-1/2}\ge c_\varepsilon h^{(\beta-1)/2+\varepsilon/2}.$$

Since $\varepsilon$ is arbitrary, $V_1$ has the exponent $(\beta-1)/2$, and $D=2-(\beta-1)/2=(5-\beta)/2$.

The fourth-moment condition is needed. A square wave has coefficients of order $1/m$ and therefore $\beta=2$, yet $D=1$. Its increments are concentrated at the jumps, so that $V_4$ is of order $h$ and not $h^{2-\varepsilon}$.

## Problem 2. The field and its density

A Ronchi grating of period $d$ has openings of width $d/2$ and is lit at normal incidence by a plane wave of wavelength $\lambda$. Take a scalar field with amplitude 1 in the openings and 0 on the bars, and the paraxial phase $-\pi n^2\lambda z/d^2$ for diffraction order $n$. Measure $x$ in units of $d$, with $x=0$ at the centre of an opening, and set $\tau=z/z_T$ with $z_T=2d^2/\lambda$. Find the field. Bound the increments of the density $\rho=|\psi|^2$ by those of a linear series.

**Solution.** The initial field $g$ is 1 for $|x|<1/4$ and 0 for $1/4<|x|<1/2$. Its Fourier coefficients are

$$c_0=\frac12,\qquad c_n=\int_{-1/4}^{1/4}\cos(2\pi nx)\,dx=\frac{\sin(\pi n/2)}{\pi n}\quad(n\ne0).$$

Even orders other than $n=0$ vanish. Hence

$$\psi=\frac12+\varphi,\qquad\varphi(x,\tau)=\sum_{n\ \rm odd}c_n\,e(nx-n^2\tau).$$

The same series describes a free particle of mass $m$ in a box of length $d$ with periodic ends. There $\tau=t/T$ with $T=md^2/(\pi\hbar)$, and the initial wave function is proportional to $g$. The dimensions derived below from this series thus hold for the particle as well, with $t/T$ in place of $z/z_T$.

Three kinds of line are needed, each with a parameter $s$ of period 1:

- transverse: $s=x$ at fixed $\tau$;
- longitudinal: $s=\tau$ at fixed $x$;
- diagonal: $s=\tau$ with $x=1/4+2\tau$.

On a line, the field is the mean-square sum of its Fourier series. Moving by $s\to s+1/2$ multiplies each term of $\varphi$ by $e(n/2)$, $e(-n^2/2)$ or $e(n-n^2/2)$ respectively. For odd $n$ all three factors equal $-1$. Therefore

$$\rho(s)-\rho(s+\tfrac12)=\left|\tfrac12+\varphi\right|^2-\left|\tfrac12-\varphi\right|^2=2\,{\rm Re}\,\varphi(s),$$

and the triangle inequality gives $V_1[{\rm Re}\,\varphi]\le V_1[\rho]$. In the other direction, $\bigl||a|^2-|b|^2\bigr|\le(|a|+|b|)|a-b|$ and the Cauchy–Schwarz inequality give an upper bound. Altogether

$$V_1[{\rm Re}\,\varphi]\le V_1[\rho]\le2\|\psi\|\,V_2[\varphi]^{1/2},\qquad\|\psi\|^2=\int_0^1|\psi|^2ds .$$

The norm is finite on each line because the Fourier coefficients there are square summable. If ${\rm Re}\,\varphi$ satisfies the conditions of Problem 1 and $V_2[\varphi]\le Ch^{\beta-1}$, the density has the same dimension $(5-\beta)/2$.

## Problem 3. Rational planes

Show that $\rho$ is piecewise constant in $x$ when $\tau=p/q$ with integers $p$ and $q>0$. Evaluate it at $\tau=1/8$ and $\tau=1/4$.

**Solution.** The factor $e(-n^2p/q)$ has period $q$ in $n$, so it is a finite Fourier sum:

$$e(-n^2p/q)=\sum_{s=0}^{q-1}G_s\,e(-ns/q),\qquad G_s=\frac1q\sum_{r=0}^{q-1}e\!\left(\frac{rs-pr^2}{q}\right).$$

Inserting this in the series for $\psi$ gives

$$\psi(x,p/q)=\sum_{s=0}^{q-1}G_s\,g(x-s/q).$$

This is a finite sum of shifted copies of the grating, hence piecewise constant, and so is $\rho$. Where $\rho$ is not constant, its graph has $D=1$. The argument uses that $g$ itself is piecewise constant; a discontinuity alone does not suffice.

At $\tau=1/8$ every odd $n$ has $n^2\equiv1$ modulo 8, so $\varphi=e(-1/8)\varphi_0$ with $\varphi_0=g-1/2=\pm1/2$. This gives $\rho=(2\pm\sqrt2)/4$. At $\tau=1/4$ the common factor is $-i$, and $\rho=1/4+1/4=1/2$ for all $x$ off the jumps.

## Problem 4. The transverse graph

Show that $D=3/2$ for $\rho$ as a function of $x$ at almost every $\tau$.

**Solution.** The moduli of the Fourier coefficients of $\varphi$ in $x$ do not depend on $\tau$. The value of $V_2[\varphi]$ is therefore that of the square wave $g$, which has two jumps of height 1 per period:

$$V_2[\varphi](h)=2h,\qquad0<h\le\tfrac12 .$$

Since $c_{-n}=c_n$, the coefficients of ${\rm Re}\,\varphi$ are $c_n\cos(2\pi n^2\tau)$. For irrational $\tau$, Weyl's equidistribution theorem for polynomials gives $\cos^2(2\pi n^2\tau)$ the mean $1/2$ over odd $n$. The octave power of ${\rm Re}\,\varphi$ is then of order $M\cdot M^{-2}=M^{-1}$, so $\beta=2$.

It remains to bound the fourth moment. The increment of $\varphi$ has the form $u=\sum a_n e(nx-n^2\tau)$. On averaging $|u|^4$ over $x$ and $\tau$, the terms that survive satisfy

$$n_1+n_2=n_3+n_4,\qquad n_1^2+n_2^2=n_3^2+n_4^2 .$$

The sum and the sum of squares fix a pair up to order, so $\{n_1,n_2\}=\{n_3,n_4\}$ and

$$\int_0^1\!\!\int_0^1|u|^4dx\,d\tau=2\Bigl(\sum|a_n|^2\Bigr)^2-\sum|a_n|^4\le2(2h)^2=8h^2 .$$

Consequently $\sum_jh_j^{-2+\varepsilon}V_4(h_j)$ with $h_j=2^{-j}$ has a finite integral over $\tau$, and the sum is finite for almost every $\tau$. For such $\tau$, $V_4[\varphi]\le C h^{2-\varepsilon}$ along the dyadic lags. Taking $\varepsilon=1,1/2,1/3,\dots$ removes countably many null sets and leaves almost every $\tau$. Because $V_4[{\rm Re}\,\varphi]\le V_4[\varphi]$, Problem 1 applies with $\beta=2$ and gives $D=3/2$.

## Problem 5. The longitudinal graph

Show that $D=7/4$ for $\rho$ as a function of $\tau$ at every fixed $x$ other than $\pm1/4$ modulo 1. Find the small-lag law of $V_2[\varphi]$ averaged over $x$.

**Solution.** Orders $n$ and $-n$ share one frequency, so

$$\varphi=\sum_{n>0\ \rm odd}2c_n\cos(2\pi nx)\,e(-n^2\tau).$$

At $x=\pm1/4$ every cosine vanishes and $\rho=1/4$ for all $\tau$. At any other $x$, the mean of $\cos^2(2\pi nx)$ over odd $n$ is $1/2$, or 1 if $x$ is $0$ or $1/2$. An octave of frequency, $M\le n^2<2M$, holds a number of odd orders of order $M^{1/2}$, each with power of order $1/M$ on average. Its power is of order $M^{-1/2}=M^{1-\beta}$, so $\beta=3/2$. The frequencies $n^2$ are distinct and nonzero, so ${\rm Re}\,\varphi$ has half the $V_2$ of $\varphi$ and the same $\beta$.

For the fourth moment, take $u=\sum_{n\ge1}a_n e(-n^2\tau)$. Let $r(k)$ be the number of ordered pairs of positive integers with $n^2+l^2=k$. The classical bound $r(k)\le C_\varepsilon k^\varepsilon$, together with $n^2+l^2\le2n^2l^2$, gives

$$\int_0^1|u|^4d\tau=\sum_k\Bigl|\sum_{n^2+l^2=k}a_na_l\Bigr|^2\le\sum_k r(k)\sum_{n^2+l^2=k}|a_na_l|^2\le C_\varepsilon\Bigl(\sum_n n^{2\varepsilon}|a_n|^2\Bigr)^2 .$$

For an increment, $|a_n|^2\le Cn^{-2}\min(1,n^4h^2)$. The last sum, split at $n=h^{-1/2}$, is at most $Ch^{1/2-\varepsilon}$ for small $\varepsilon$. Hence $V_4\le Ch^{1-2\varepsilon}$, as Problem 1 requires for $\beta=3/2$, and $D=7/4$.

Averaging over $x$ replaces $\cos^2(2\pi nx)$ by $1/2$. With $u=n\sqrt h$, which advances in steps of $2\sqrt h$, the sum becomes an integral as $h\to0$:

$$\overline{V_2}(h)=\sum_{n>0\ \rm odd}\frac{8\sin^2(\pi n^2h)}{\pi^2n^2}\simeq\frac{4\sqrt h}{\pi^2}\int_0^\infty\frac{\sin^2(\pi u^2)}{u^2}\,du=\frac2\pi\sqrt h .$$

The integral equals $\pi/2$, by one integration by parts and Fresnel's integral.

## Problem 6. The diagonal graph

Show that $D=5/4$ for $\rho$ along $x=1/4+2\tau$. Find the small-lag law of $V_2[\varphi]$ there.

**Solution.** For odd $n$, $c_n\,e(n/4)=i/(\pi n)$. On the line the phase is $(2n-n^2)\tau$, and with $n=1+2j$ it becomes $(1-4j^2)\tau$. The orders $j$ and $-j$ now share a frequency, and their amplitudes nearly cancel:

$$\frac1{1+2j}+\frac1{1-2j}=-\frac2{4j^2-1}.$$

Therefore

$$\varphi=\frac i\pi\Bigl[e(\tau)-2\sum_{j\ge1}\frac{e\bigl((1-4j^2)\tau\bigr)}{4j^2-1}\Bigr].$$

The amplitudes fall as $j^{-2}$ instead of $j^{-1}$. An octave of frequency near $M$ holds of order $M^{1/2}$ terms of power of order $M^{-2}$, so its power is of order $M^{-3/2}$ and $\beta=5/2$. The frequencies $1,-3,-15,\dots$ have distinct moduli, so ${\rm Re}\,\varphi$ again has half the $V_2$ of $\varphi$.

The common factor $e(\tau)$ does not affect $|u|$, and the remaining frequencies are the squares $(2j)^2$. The bound of Problem 5 applies to the terms $j\ge1$ with $|a|^2\le Cj^{-4}\min(1,j^4h^2)$ and gives a fourth moment of at most $Ch^{3-2\varepsilon}$. The term $j=0$ has an increment of order $h$, which adds a fourth moment of order $h^4$. Problem 1 with $\beta=5/2$ yields $D=5/4$.

With $u=j\sqrt h$,

$$V_2[\varphi]\simeq\frac{h^{3/2}}{\pi^2}\int_0^\infty\frac{\sin^2(4\pi u^2)}{u^4}\,du=\frac{16}3h^{3/2}.$$

The four lines $x=\pm1/4\pm2\tau$, with independent signs, share this dimension. Reflection $x\to-x$ leaves $\rho$ unchanged, and a shift of $x$ by $1/2$ turns $\varphi$ into $-\varphi$, which leaves the bounds of Problem 2 in force.

## Problem 7. The Ronchi grating with cutoff $d/\lambda$

Orders with $|n|\lambda>d$ are evanescent. Keep only the propagating orders, and let $N$ be the largest odd integer below $d/\lambda$. Down to which lags do the three exponents survive? Evaluate the answer for $d=$ 25000 nm and $\lambda=$ 400 nm, and determine which orders keep the paraxial phase at $z=$ 0.1 cm.

**Solution.** The cut density $\rho_N=|\psi_N|^2$ is a trigonometric polynomial on every line. Where it is not constant, its dimension in the limit $h\to0$ is 1. The fractal exponents can thus hold only over a range of lags. The loss is bounded by

$$\bigl|V_1[\rho_N]-V_1[\rho]\bigr|\le2\int_0^1|\rho-\rho_N|\,ds\le2\bigl(\|\psi\|+\|\psi_N\|\bigr)\|\psi-\psi_N\| .$$

On transverse and longitudinal lines the lost norm is at most of order $N^{-1/2}$. On the diagonal it is of order $N^{-1}$, because order $N+2$ is lost while its partner $-N$ is kept. Comparison with $V_1[\rho]$, whose exponents are $1/2$, $1/4$ and $3/4$, shows that the scaling survives for lags well above $N^{-1}$, $N^{-2}$ and $N^{-4/3}$, up to factors $N^\varepsilon$.

Prefactors follow from the mean-square increments of the field. At very small lag the cut field has

$$V_2=4(N+1)h^2\ \text{(transverse)},\qquad\overline{V_2}=\tfrac43N(N+1)(N+2)h^2\ \text{(longitudinal)}.$$

These smooth laws cross the laws $2h$ and $(2/\pi)\sqrt h$ at

$$x_c=\frac d{2(N+1)},\qquad z_c=z_T\left[\frac3{2\pi N(N+1)(N+2)}\right]^{2/3}.$$

On the diagonal the unpaired order $-N$ adds $(4/\pi^2N^2)\sin^2[\pi N(N+2)h]$ to $V_2$, with mean $2/(\pi^2N^2)$ over the lag. This mean equals $(16/3)h^{3/2}$ at

$$z_d=z_T\left[\frac3{8\pi^2N^2}\right]^{2/3}.$$

For the given grating $d/\lambda=$ 62.5, $N=$ 61 and $z_T=$ 0.312 cm.

| Line | $\beta$ | $D$ without cutoff | Crossover lag |
|---|---|---|---|
| transverse, almost every $z$ | $2$ | $3/2$ | $x_c=$ 202 nm |
| longitudinal, $x\ne\pm d/4$ modulo $d$ | $3/2$ | $7/4$ | $z_c=$ 497 nm |
| diagonal, $x=d/4+\lambda z/d$ | $5/2$ | $5/4$ | $z_d=$ 1470 nm |

The diagonal lag is measured along $z$. It is longer than the longitudinal one: the sharp cutoff breaks the cancellation between paired orders on which the smoother diagonal graph rests.

These crossovers belong to the field with quadratic phases. For the Helmholtz equation, order $n$ has the phase $(2\pi z/\lambda)\sqrt{1-\nu^2}$ with $\nu=n\lambda/d$. Beyond the quadratic term, the expansion of the square root begins with $-\nu^4/8$, and all later terms have the same sign. The phase therefore departs from the paraxial one by more than $\pi z\nu^4/(4\lambda)$, which exceeds one radian for

$$|n|>n_p=\frac d\lambda\left(\frac{4\lambda}{\pi z}\right)^{1/4}.$$

At $z=$ 0.1 cm this gives $n_p=$ 9.4, below the cutoff $N$. The orders between $n_p$ and $N$ propagate, but they leave the paraxial carpet. The transverse law for $V_2[\varphi]$ and its crossover $x_c$ are unaffected, since they depend on the moduli of the amplitudes alone. The longitudinal and diagonal crossovers, and the dimensions $3/2$, $7/4$ and $5/4$ of the density, rest on the quadratic phases.